# The k·π Hamiltonian and the smallness of its k-linear spin-orbit term, part 2

Spin-orbit coupling enters the Bloch equation through a k-independent term and a k-linear term \(H_1\), whose relative size is sought. Hartree atomic units are used (\(\hbar=m=e=1\), \(c=137.036\)), with \(\mathbf p=-i\nabla\), Pauli matrices \(\boldsymbol\sigma\), \(\kappa=1/(4c^2)\) and a local, spin-independent, lattice-periodic potential energy \(V\). At wave vector \(\mathbf k=0\) the Hamiltonian \(H\) is \(H(0)=p^2/2+V+\kappa\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)\). The k-linear term is

\[
H_1=\kappa\,\mathbf k\cdot(\boldsymbol\sigma\times\nabla V).
\tag{19}
\]

With \(\boldsymbol\pi=\mathbf p+\kappa\,\boldsymbol\sigma\times\nabla V\), the velocity is

\[
i[H,\mathbf r]=\boldsymbol\pi .
\tag{10}
\]

In the p triplet \(X=xg(r)\), \(Y=yg(r)\), \(Z=zg(r)\), the k-independent term is \((\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma\), where \(\mathbf L=\mathbf r\times\mathbf p\), \(\Delta\) is the splitting and, in an atom, \(\Delta/3=\kappa\langle V'/r\rangle\). With \(\mathbf S=\boldsymbol\sigma/2\) and \(\mathbf J=\mathbf L+\mathbf S\),

\[
L_zY=-i(x\partial_y-y\partial_x)\,y\,g=-ix\,g=-iX .
\tag{15}
\]

\[
\mathbf L\cdot\boldsymbol\sigma=J^2-L^2-S^2
=j(j+1)-2-\tfrac34=
\begin{cases}+1,& j=\tfrac32,\\ -2,& j=\tfrac12.\end{cases}
\tag{17}
\]

The one-electron model atom of nuclear charge \(Z\) has

\[
V=-\frac{(Z-1)\,\Omega(r)+1}{r},\qquad
\Omega=\frac{1}{h\,(e^{r/d}-1)+1},\qquad h=d\,(Z-1)^{0.4},
\tag{18}
\]

with screening length \(d=0.8\) bohr. For radial functions \(R_s,R_p\), with \(u_s=rR_s\) and \(u_p=rR_p\),

\[
\langle s|\partial_zV|p_z\rangle=\frac{1}{\sqrt3}\int_0^\infty u_su_p\,V'\,dr .
\tag{20}
\]

The two spin-orbit terms are compared through

\[
\rho=\frac{k\,|\langle s|\partial_zV|p_z\rangle|}{\langle V'/r\rangle},
\tag{21}
\]

At \(Z=32\), ignoring the signs of \(u_s,u_p\) makes (20) equal to 17.06 a.u. and \(\rho=0.028\) at \(k=2\pi/a\), \(a=0.57\) nm.

The separate zinc-blende model has lattice constant 10.7 bohr and a smooth potential, with plane waves up to squared length \(N=12\) in units of \(2\pi/a\):

\[
V_{hkl}=V^S_N\cos\frac{\pi(h+k+l)}{4}+iV^A_N\sin\frac{\pi(h+k+l)}{4}.
\]

In hartree, \(V^S_3=-0.115\), \(V^S_8=0.005\), \(V^S_{11}=0.03\), \(V^A_3=0.035\), \(V^A_4=0.025\), \(V^A_{11}=0.005\). Its inverse masses \(1/m^*\) were computed with \(\kappa\) replaced by 0.4.

### The force identity

Let \(H_0=p^2/2+V\) be the Hamiltonian without spin-orbit coupling, with periodic eigenfunctions \(a,b\) at \(\mathbf k=0\). For any function \(f\),

\[
[p_j,V]f=-i\partial_j(Vf)+iV\partial_jf=-i(\partial_jV)f .
\tag{22}
\]

Multiplying by \(i\), and using that \(p_j\) commutes with \(p^2\), gives \(\partial_jV=i[p_j,V]=i[p_j,H_0]\). Between eigenstates, \(H_0\) acts to the right on \(b\) and to the left on \(a\):

\[
\langle a|\nabla V|b\rangle
=i\langle a|\mathbf pH_0-H_0\mathbf p|b\rangle
=i(E_b-E_a)\,\langle a|\mathbf p|b\rangle .
\tag{23}
\]

Acting to the left requires that no surface terms arise. Those at opposite faces of the cell cancel by periodicity. Around a point nucleus, the term from a sphere of radius \(\epsilon\) is an area of order \(\epsilon^2\) times bounded functions and radial derivatives, and it vanishes as \(\epsilon\to0\).

For \(a=b\), equation (23) says that the mean force in a stationary state is zero. For \(a\ne b\), it says that the force element is small when the energies are close, however strong the force is near the nucleus. Inserted in (19), with \(\mathbf k\cdot(\boldsymbol\sigma\times\mathbf p)=(\mathbf k\times\boldsymbol\sigma)\cdot\mathbf p\), it gives

\[
\langle a|H_1|b\rangle
=i\,\frac{E_b-E_a}{4c^2}\,(\mathbf k\times\boldsymbol\sigma)\cdot\langle a|\mathbf p|b\rangle ,
\tag{24}
\]

which is still a matrix in spin space. Apart from directions, the k-linear spin-orbit coupling is the ordinary \(\mathbf k\cdot\mathbf p\) coupling multiplied by the energy difference over \(4mc^2=2.044\) MeV. For energy differences of a few electronvolts this factor is of order \(10^{-6}\).

In the model atom the 4s and 4p levels lie at \(-20.505\) and \(-10.271\) eV, and \(\langle s|\partial_z|p_z\rangle=-0.4109\) a.u. Since \(\mathbf p=-i\nabla\), equation (23) becomes \(\langle s|\partial_zV|p_z\rangle=(E_p-E_s)\langle s|\partial_z|p_z\rangle\). The difference of 10.234 eV is 0.3761 hartree, and the product is \(-0.1545\) a.u. Direct integration of (20) gives \(-0.15453\) a.u. The unsigned integral is 110 times larger, so lobes of opposite sign cancel almost completely.

With \(k\) fixed at \(2\pi/a\) and the same screening length \(d\), the valence s and p states of three model atoms give:

| Nuclear charge | \(\langle V'/r\rangle\) (a.u.) | \(\rho\) | \(\rho\) without signs |
|---|---|---|---|
| 14 | 31 | \(1.5\times10^{-3}\) | 0.073 |
| 32 | 358 | \(2.5\times10^{-4}\) | 0.028 |
| 50 | 469 | \(1.1\times10^{-4}\) | 0.019 |

The ratio falls with nuclear charge in these three cases. The uneven growth of \(\langle V'/r\rangle\) in the table belongs to this model with its fixed \(d\), which binds the valence states at charge 32 much more strongly than at 14 or 50. Self-consistent nonrelativistic local-density atoms of Si, Ge and Sn give about 30, 173 and 392 a.u., roughly as the square of the charge.

### Degenerate states

If \(a\) and \(b\) belong to the same degenerate level of \(H_0\), the right side of (24) is zero. The k-linear term thus has no first-order effect inside the valence triplet, even in a crystal without a centre of inversion. Symmetry alone wouldn't show this, since in zinc-blende an element such as \(\langle X|\partial_yV|Z\rangle\) is allowed.

The zinc-blende model of the first half, now without spin-orbit coupling, provides a test. The force was obtained by differences of \(V(\mathbf r)\) and averaged over a real-space grid. The largest element of its \(x\) component within the lowest triplet is \(1.3\times10^{-9}\) a.u., while the root-mean-square value of that component in the same triplet is 0.199 a.u.

The zero refers to eigenstates of \(H_0\). If spin-orbit mixing is included in the states, \(H_0=H(0)-H_{\rm so}\), where \(H_{\rm so}\) is the k-independent spin-orbit term, and (23) acquires the additional term \(-i\langle a|[\mathbf p,H_{\rm so}]|b\rangle\). Its contribution to \(H_1\) carries a second factor \(\kappa\). It can lift the zero of \(H_1\), but only at higher order in \(1/c^2\). The valence band still has terms linear in \(\mathbf k\) at first order in \(\kappa\): between states mixed by \(H_{\rm so}\) with remote bands, \(\mathbf k\cdot\mathbf p\) itself has elements inside the fourfold level of a zinc-blende crystal.

### An s-like conduction band

In an s-like band the k-independent term vanishes at first order, so both terms must be followed into the energy. Let \(S\) be the conduction state and \(X,Y,Z\) the valence triplet of \(H_0\), with the triplet at energy zero and \(S\) at \(E_0\). Let \(P=\langle S|\partial_x|X\rangle\) be real, so that \(\langle X|p_x|S\rangle=iP\), and likewise for \(y\) and \(z\). By (17) the valence edge lies at \(\Delta/3\), so the gap is \(E_g=E_0-\Delta/3\), and

\[
E_0=E_g+\frac{\Delta}{3}.
\tag{25}
\]

Let \(\chi\) be a spinor and \(\eta=\kappa E_0\). Using (24) with \(b=S\) and \(a=X_m\), where \(X_m\) is one of \(X,Y,Z\), the k-linear couplings acting on \(S\chi\) give

\[
(\mathbf k\cdot\mathbf p+H_1)\,S\chi
\;\to\; iP\sum_mX_m\big[k_m+i\eta(\mathbf k\times\boldsymbol\sigma)_m\big]\chi .
\tag{26}
\]

The second term can be written with \(\mathbf L\cdot\boldsymbol\sigma\). In this basis \(L_jX_n=-i\sum_m\varepsilon_{jmn}X_m\), which contains (15). Because \(\varepsilon_{jmn}=\varepsilon_{mnj}\),

\[
\mathbf L\cdot\boldsymbol\sigma\sum_nk_nX_n\chi
=-i\sum_mX_m(\mathbf k\times\boldsymbol\sigma)_m\chi .
\tag{27}
\]

The right side of (26) is therefore

\[
iP\,(1-\eta\,\mathbf L\cdot\boldsymbol\sigma)\sum_nk_nX_n\chi .
\tag{28}
\]

The factor in brackets is \(1-\eta\) for \(j=3/2\) and \(1+2\eta\) for \(j=1/2\). The weights \(w_{3/2}\) and \(w_{1/2}\) of the function \(\sum_nk_nX_n\chi\) follow from the mean of \(\mathbf L\cdot\boldsymbol\sigma\). A real orbital has \(\langle\mathbf L\rangle=0\), so \(w_{3/2}-2w_{1/2}=0\). Together with \(w_{3/2}+w_{1/2}=1\) this gives \(2/3\) and \(1/3\). The energy denominators are \(E_0-\Delta/3=E_g\) and \(E_0+2\Delta/3=E_g+\Delta\). To second order in \(k\),

\[
E_c=E_0+\frac{k^2}{2}+(kP)^2\left[\frac{2(1-\eta)^2}{3E_g}+\frac{(1+2\eta)^2}{3(E_g+\Delta)}\right].
\tag{29}
\]

The part linear in \(\eta\) is the effect of the k-linear spin-orbit term within these eight states; other states add to it, as estimated at the end:

\[
\delta E_1=-\frac43\,\frac{E_0}{4c^2}\,(kP)^2\left[\frac1{E_g}-\frac1{E_g+\Delta}\right].
\tag{30}
\]

It vanishes at \(\Delta=0\). The part of (29) quadratic in \(\eta\), equal to \(2\eta^2(kP)^2/E_0\) at \(\Delta=0\), does not; for small \(\Delta/E_0\) its size relative to (30) is about \(3\eta E_0/(2\Delta)\), negligible unless \(\Delta\) is of the order of microelectronvolts. To first order in \(\eta\), \(H_1\) thus acts on the band energy only together with the k-independent term. The latter alone, with \(E_0\) held fixed, changes the energy by

\[
\delta E_0=(kP)^2\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}-\frac1{E_0}\right]
\simeq\frac{2\Delta^2(kP)^2}{9E_0^3}.
\tag{31}
\]

The last form is the leading term for small \(\Delta/E_0\). The term linear in \(\Delta\) drops out because the mean of \(\mathbf L\cdot\boldsymbol\sigma\) is zero, and its mean square is \(\tfrac23+\tfrac43=2\). In the same limit the bracket in (30) is \(\Delta/E_0^2\), and

\[
\frac{\delta E_1}{\delta E_0}\simeq-\frac{6}{4c^2}\,\frac{E_0^2}{\Delta}.
\tag{32}
\]

Within the eight-band model, the effect of the k-linear term on this band is thus negligible beside that of the k-independent term when \(\Delta\) greatly exceeds \(6E_0^2/(4mc^2)\). For \(E_0\) near 1.6 eV that energy is about 8 µeV. For a splitting that small the two effects would be comparable, but both would be far smaller than in the example below, since (30) and (31) both vanish with \(\Delta\).

### Numbers in the regime of GaAs

Take rough typical values: \(E_g=1.5\) eV, \(\Delta=0.35\) eV, and Kane energy \(2P^2=25\) eV, so that \(P=0.678\) a.u. Let \(k=0.2\) nm\(^{-1}\), or 0.01058 a.u. In this model an electron with energy \(k_BT=25.9\) meV at 300 K has nearly the same wave number, 0.204 nm\(^{-1}\). Then

\[
E_0=1.5+\frac{0.35}{3}=1.617\ \text{eV},\qquad
kP=0.01058\times0.678\ \text{hartree}=0.195\ \text{eV},
\]

\[
\frac{E_0}{4mc^2}=\frac{1.617}{2.044\times10^6}=7.9\times10^{-7},\qquad
\frac{E_0}{4mc^2}\,kP=1.5\times10^{-7}\ \text{eV}.
\]

The k-independent element is \(\Delta/3=0.117\) eV. The ratio of the two spin-orbit elements is \(1.3\times10^{-6}\).

For the conduction energy, (30) gives

\[
\delta E_1=-\tfrac43(7.91\times10^{-7})(0.1952)^2
\left[\frac1{1.5}-\frac1{1.85}\right]\text{eV}=-5.1\times10^{-9}\ \text{eV}.
\]

Diagonalization of the eight-band model gives \(-4.9\times10^{-9}\) eV. The formula is of second order in \(kP\), and here \((kP/E_0)^2=0.015\). In a test at \(k=0.02\) nm\(^{-1}\), with \(\kappa\) enlarged a hundredfold, formula and diagonalization agreed within 1%. The k-independent term changes the energy above the band edge by 0.22 meV out of 25.0 meV, with \(E_0\) fixed. That is about 45,000 times the effect of the k-linear term within the eight bands. States outside them reduce this ratio strongly, as shown below.

### What the estimate leaves out

The mass-velocity operator \(-p^4/(8c^2)\) also depends on \(\mathbf k\). Replacing \(\mathbf p\) by \(\mathbf p+\mathbf k\) gives \(-(p^2+2\mathbf k\cdot\mathbf p+k^2)^2/(8c^2)\), whose linear part is

\[
-\frac{1}{2c^2}\,p^2\,(\mathbf k\cdot\mathbf p).
\tag{33}
\]

In the model atom with \(Z=32\) its s–p element is \(2.1\times10^{-3}\) of the \(\mathbf k\cdot\mathbf p\) element. Carried over to the example, this would be 0.4 meV, some 2600 times the k-linear spin-orbit element. A calculation that keeps \(H_1\) for the sake of accuracy should therefore keep (33) first. The part quadratic in \(\mathbf k\), \(-[2p^2k^2+4(\mathbf k\cdot\mathbf p)^2]/(8c^2)\), has the mean \(-\tfrac{5}{12}k^2\langle p^2\rangle/c^2\) in an s state; with \(\langle p^2\rangle=7.8\) a.u. for the model 4s state this is about \(-5\times10^{-7}\) eV at the \(k\) of the example. The Darwin term is a local function of position and adds nothing linear in \(\mathbf k\).

The factor in (24) grows for distant partners. For a 1s core state of a bare charge 32, with binding energy \(Z^2/2\), it is \(6.8\times10^{-3}\), still small beside the corresponding \(\mathbf k\cdot\mathbf p\) element. Distant partners nevertheless matter for the energy shift (30). It comes from the third-order product \(\langle S|\mathbf k\cdot\mathbf p|X\rangle\langle X|H_{\rm so}|m\rangle\langle m|H_1|S\rangle/[E_0(E_0-E_m)]\), in which the energy difference supplied by (24) cancels the denominator \(E_0-E_m\). Summing over all p-like states \(m\), and not only the valence triplet, replaces \(\langle V'/r\rangle P\) by \(\langle X|(V'/r)\,\partial_x|S\rangle\), which is set close to the nucleus. In the model atom with \(Z=32\) its size is \(2.4\times10^4\) a.u., against 147 a.u. of opposite sign from the 4p state alone. Used in the example, it gives a shift of about \(6\times10^{-7}\) eV, some hundred times the eight-band value. The k-independent term then exceeds it by a few hundred and not by 45,000, and the 8 µeV found from (32) grows by a similar factor. That factor depends on the nuclear charge: with the same \(P\) it is about 17, 47, 100 and 170 for model atoms of charge 6, 14, 32 and 50.

The eight-band numbers are close to those of GaAs, but the model is incomplete. Its conduction energy corresponds to a mass of about 0.061, against roughly 0.067 for the real material. Remote bands, represented by a rough inverse mass of 3, change the energy at this \(k\) by an amount of order 5 meV. Missing inversion symmetry, with a rough constant of 0.02 eV nm\(^3\), gives a spin splitting that depends on the direction of \(\mathbf k\): to third order in \(k\) it vanishes along the cube axes and the body diagonals and reaches 0.16 meV along the face diagonals, comparable with the 0.22 meV above. A rough thermal gap change of 0.1 eV alters \(E_0\), and with it the k-linear element, by 6%. The model atom binds its 4p electron by 10.3 eV, more than the roughly 8 eV of a free germanium atom, so it illustrates the inner region and doesn't predict \(\Delta\) for a crystal.

The assumption with the widest consequences is that \(V\) is local. Nonlocal exchange or a nonlocal pseudopotential \(V_{\rm nl}\) adds \(i[V_{\rm nl},\mathbf r]\) to the velocity (10), and \([\mathbf p,V_{\rm nl}]\) must be subtracted from \([\mathbf p,H_0]\) in (23). The zero between degenerate states is then no longer guaranteed. This correction hasn't been computed here. If it acted like a tenfold increase of the energy difference in (24), the ratio of the two spin-orbit elements in the example would still be only about \(10^{-5}\).

The remaining values are listed in the numerical output.

## Numbers as computed

```
speed of light c = 137.036 a.u.
4 m c^2 = 2.0440 MeV
-- zinc-blende plane-wave model, exaggerated coupling
coupling used in place of 1/(4c^2) = 0.4 a.u.
1/m* lowest band, finite difference = 0.689545
1/m* from pi = 0.689546
1/m* from p alone = 0.703312
largest force element in triplet = 1.3e-09 a.u.
rms force in the same triplet = 0.1991 a.u.
-- model atom, nuclear charge 32, screening length 0.8 bohr
4s energy = -20.505 eV
4p energy = -10.271 eV
<V'/r> in 4p = 358.45 a.u.
4p splitting = 0.3896 eV
radius holding 90% of <V'/r> = 0.00582 nm
<4s|d/dz|4p_z> = -0.4109 a.u.
<4s|dV/dz|4p_z> = -0.15453 a.u.
same integral without signs = 17.0571 a.u.
-- ratio k-linear / k-independent at k = 2pi/a, a = 0.57 nm
k = 2pi/a = 11.023 nm^-1
charge 14: <V'/r> = 31.09 a.u., ratio = 1.48e-03, unsigned = 7.31e-02
charge 32: <V'/r> = 358.45 a.u., ratio = 2.51e-04, unsigned = 2.78e-02
charge 50: <V'/r> = 468.89 a.u., ratio = 1.08e-04, unsigned = 1.90e-02
-- eight-band example, rough values in the regime of GaAs
gap = 1.5 eV, splitting = 0.35 eV
Kane energy = 25.0 eV, k = 0.2 nm^-1
scalar gap = 1.6167 eV
momentum element P = 0.6778 a.u.
k.p element = 0.1952 eV
k-independent SO element = 0.1167 eV
k-linear SO element = 1.544e-07 eV
ratio of SO elements = 1.32e-06
k-linear SO / k.p element = 7.91e-07
conduction energy above edge = 24.975 meV
its change by k-independent SO = 0.2185 meV
its change by k-linear SO = -4.856e-09 eV
same from formula = -5.068e-09 eV
-- neglected effects
k-linear mass-velocity / k.p (atom) = 2.06e-03
k-linear SO / k.p, bare 1s partner = 6.82e-03
remote bands, rough 1/m* part 3.0: 4.57 meV
rough asymmetry constant = 0.02 eV nm^3
inversion-asymmetry splitting scale = 0.160 meV
rough thermal gap change = 0.1 eV
relative to scalar gap = 0.062
k.p mixing (kP/E0)^2 = 0.0146
kT at 300 K = 25.85 meV
k at energy kT = 0.204 nm^-1
```
